# Linear Dresselhaus Spin Splitting in a (001) Quantum Well: verification in Python

```python
"""
Result under test: averaging the bulk cubic Dresselhaus term
  H_D = gamma*[sx*kx*(ky^2-kz^2) + sy*ky*(kz^2-kx^2) + sz*kz*(kx^2-ky^2)]
over the ground state of a (001) well gives beta*(sy*ky - sx*kx) + cubic terms,
  beta = gamma*<kz^2>,  and <kz^2> = (pi/L)^2 for hard walls.
Symbols: sx, sy, sz Pauli matrices; k in-plane wave number; phi its angle from
[100]; L well width; gamma bulk coefficient; kappa = <kz^2>.
Internal units: eV and nm. Material inputs are rough values for CdTe. gamma is a k.p estimate;
first-principles values are about four times smaller.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs ----------
mass_ratio = 0.10        # effective mass / electron mass
gamma = 0.04             # eV nm^3
width = 10.0             # nm
barrier = 0.35           # eV, conduction-band step to CdMgTe
density_cm2 = 2e11       # electrons per cm^2
gap = 1.6                # eV
eps_r = 10.0             # relative permittivity
rashba_r = 0.07          # e nm^2, Rashba coefficient per unit field
mobility_cm2 = 1e5       # cm^2/(V s)
temp_cold, temp_warm = 4.0, 300.0   # K

kin = const.hbar**2 / (2 * mass_ratio * const.m_e * const.e) * 1e18  # eV nm^2
kB = const.k / const.e
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e-14)                   # 1/nm

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
s0 = np.eye(2)


# ---------- symmetry: the cubic invariant exists and is unique ----------
def bulk_vector(k):
    x, y, z = k
    return np.array([x*(y*y - z*z), y*(z*z - x*x), z*(x*x - y*y)])


group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24
linear_count = cubic_count = 0.0
k_test = np.array([0.31, -0.72, 1.13])
for R in group:
    det = np.linalg.det(R)
    t1, t2, t3 = np.trace(R), np.trace(R @ R), np.trace(R @ R @ R)
    linear_count += det * t1 * t1 / 24
    cubic_count += det * t1 * (t1**3 + 3*t1*t2 + 2*t3) / 6 / 24
    assert np.allclose(bulk_vector(R @ k_test), det * R @ bulk_vector(k_test))
assert abs(linear_count) < 1e-10 and abs(cubic_count - 1) < 1e-10


# ---------- complete hard-wall Hamiltonian, elements by quadrature ----------
def kz_matrices(L, size=24):
    x, w = np.polynomial.legendre.leggauss(200)
    z, w = (x + 1) * L / 2, w * L / 2
    n = np.arange(1, size + 1)[:, None]
    f = np.sqrt(2 / L) * np.sin(n * np.pi * z / L)
    df = np.sqrt(2 / L) * (n * np.pi / L) * np.cos(n * np.pi * z / L)
    return -1j * (f * w) @ df.T, (df * w) @ df.T


def full_splitting(L, k, phi):
    K1, K2 = kz_matrices(L)
    one = np.eye(len(K1))
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    H = np.kron(kin * (K2 + k*k*one), s0)
    H = H + gamma * (np.kron(kx * (ky*ky*one - K2), sx)
                     + np.kron(ky * (K2 - kx*kx*one), sy)
                     + np.kron((kx*kx - ky*ky) * K1, sz))
    levels = np.linalg.eigvalsh((H + H.conj().T) / 2)
    return levels[1] - levels[0]


def formula_splitting(kappa, k, phi):
    inside = kappa**2 - (kappa - k*k/4) * k*k * np.sin(2*phi)**2
    return 2 * gamma * k * np.sqrt(inside)


K1, K2 = kz_matrices(width)
kappa_hard = (np.pi / width)**2
assert abs(K1[0, 0]) < 1e-12
assert abs(K2[0, 0] / kappa_hard - 1) < 1e-11
assert np.max(np.abs(K2 - np.diag(np.diag(K2)))) < 1e-9

for phi in np.radians([0, 17, 30, 45, 71, 90, 135]):
    ratio = full_splitting(width, k_fermi, phi) \
        / formula_splitting(kappa_hard, k_fermi, phi)
    assert abs(ratio - 1) < 1e-4      # subband mixing is of order 1e-5
ratio_110 = full_splitting(width, k_fermi, np.pi/4) \
    / (2 * gamma * k_fermi * abs(kappa_hard - k_fermi**2 / 2))
assert abs(ratio_110 - 1) < 1e-8

# harmonic form of the averaged spin vector
for phi in np.radians([11, 40, 100, 250]):
    k = k_fermi
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    direct = gamma * np.array([kx * (ky**2 - K2[0, 0]), ky * (K2[0, 0] - kx**2)])
    first = gamma * k * (kappa_hard - k*k/4)
    third = gamma * k**3 / 4
    harmonic = np.array([-first*np.cos(phi) - third*np.cos(3*phi),
                         first*np.sin(phi) - third*np.sin(3*phi)])
    assert np.allclose(direct, harmonic, rtol=1e-9, atol=1e-14)

# width exponent from the diagonalized Hamiltonian at small k
widths = np.array([6.0, 9.0, 14.0, 20.0])
small_k = 1e-3
slopes = [full_splitting(L, small_k, np.pi/6) / (2*small_k) for L in widths]
exponent_hard = np.polyfit(np.log(widths), np.log(slopes), 1)[0]
assert abs(exponent_hard + 2) < 1e-4

# subband mixing along [100]
E1_hard = kin * kappa_hard
mixing = full_splitting(width, k_fermi, 0.0) / (2*gamma*kappa_hard*k_fermi) - 1
n = np.arange(2, 25, 2)
coupling = gamma * k_fermi**2 * 4 * n / (width * (n**2 - 1))
mixing_formula = -np.sum(coupling**2 * (1 + n**2) / (E1_hard*(n**2 - 1))**2)
assert abs(mixing / mixing_formula - 1) < 2e-3   # next order is about 4e-4


# ---------- finite barriers ----------
def finite_well(L, V):
    """Energy, <kz^2>, barrier share of <kz^2>, decay constant."""
    k0 = np.sqrt(V / kin)

    def match(q):
        decay = np.sqrt(max(k0*k0 - q*q, 0.0))
        return q * np.sin(q*L/2) - decay * np.cos(q*L/2)
    q = brentq(match, 0.0, min(np.pi / L, k0), xtol=1e-14)
    decay = np.sqrt(k0*k0 - q*q)
    return kin*q*q, q*q*L/(L + 2/decay), np.sin(q*L)/(q*L), decay


def grid_well(L, V, field=0.0, h=0.01, margin=10.0):
    """Energy, <kz^2>, barrier share by finite differences; field in V/nm."""
    count = int(round((L + 2*margin) / h))
    z = (np.arange(count) + 0.5) * h - L/2 - margin
    U = np.where(np.abs(z) > L/2, V, 0.0) + field * z
    E, psi = eigh_tridiagonal(U + 2*kin/h**2, np.full(count-1, -kin/h**2),
                              select='i', select_range=(0, 0))
    psi = psi[:, 0] / np.sqrt(np.sum(psi[:, 0]**2) * h)
    slope2 = (np.diff(psi) / h)**2 * h
    middle = np.abs((z[1:] + z[:-1]) / 2)
    weight = np.where(middle > L/2 + h/4, 1.0,
                      np.where(middle > L/2 - h/4, 0.5, 0.0))
    return E[0], slope2.sum(), (weight*slope2).sum() / slope2.sum()


E1_fin, kappa_fin, share_fin, decay_fin = finite_well(width, barrier)
E1_grid, kappa_grid, share_grid = grid_well(width, barrier)
assert abs(E1_grid / E1_fin - 1) < 3e-4       # grid error of order h^2
assert abs(kappa_grid / kappa_fin - 1) < 3e-4
assert abs(share_grid / share_fin - 1) < 1e-3
_, kappa_high, _, decay_high = finite_well(width, 1000.0)
assert abs(kappa_high/kappa_hard - (1 - 6/(decay_high*width))) < 3e-4

step = 0.01
exponent_fin = (np.log(finite_well(width*(1+step), barrier)[1])
                - np.log(finite_well(width*(1-step), barrier)[1])) \
    / (np.log(1+step) - np.log(1-step))
assert exponent_fin > -2
best = minimize_scalar(lambda L: -finite_well(L, barrier)[1],
                       bounds=(0.2, 8.0), method='bounded')
width_best, kappa_best = best.x, -best.fun
assert kappa_best > finite_well(0.5*width_best, barrier)[1]
assert kappa_best > finite_well(2.0*width_best, barrier)[1]

# ---------- field from one-sided doping: tilt and Rashba term ----------
field = 0.5 * const.e * density_cm2*1e4 / (const.epsilon_0*eps_r) * 1e-9  # V/nm
kappa_tilt = grid_well(width, barrier, field)[1]
tilt_change = kappa_tilt / kappa_grid - 1
alpha = rashba_r * field
beta_hard, beta_fin = gamma * kappa_hard, gamma * kappa_fin
with_rashba = []
for phi in (np.pi/4, -np.pi/4):
    kx, ky = k_fermi*np.cos(phi), k_fermi*np.sin(phi)
    levels = np.linalg.eigvalsh(beta_fin*(sy*ky - sx*kx) + alpha*(sx*ky - sy*kx))
    with_rashba.append(levels[1] - levels[0])
assert np.allclose(with_rashba, [2*k_fermi*abs(beta_fin - alpha),
                                 2*k_fermi*(beta_fin + alpha)], rtol=1e-9)

# ---------- remaining scales ----------
lifetime = mobility_cm2*1e-4 * mass_ratio*const.m_e / const.e
broadening = const.hbar / lifetime / const.e
E_fermi = kin * k_fermi**2
thermal_k2 = kB * temp_warm / kin     # mean k^2 of a nondegenerate 2D gas

print("INPUTS (rough CdTe values)")
print(f"effective mass / electron mass       {mass_ratio:.2f}")
print(f"gamma                                {gamma:.3f} eV nm^3")
print(f"well width                           {width:.1f} nm")
print(f"barrier height                       {barrier:.2f} eV")
print(f"electron density                     {density_cm2:.1e} cm^-2")
print(f"band gap                             {gap:.1f} eV")
print(f"relative permittivity                {eps_r:.0f}")
print(f"Rashba coefficient                   {rashba_r:.2f} e nm^2")
print(f"mobility                             {mobility_cm2:.1e} cm^2/(V s)")
print("SYMMETRY")
print(f"linear, cubic invariants             {abs(linear_count):.0f}, {cubic_count:.0f}")
print("HARD WALLS")
print(f"<kz^2>                               {kappa_hard:.5f} nm^-2")
print(f"beta                                 {beta_hard*1e3:.3f} meV nm")
print(f"beta, converted                      {beta_hard*10:.4f} eV angstrom")
print(f"Fermi wave number                    {k_fermi:.4f} nm^-1")
print(f"splitting at kF, [100]               {formula_splitting(kappa_hard, k_fermi, 0)*1e3:.3f} meV")
print(f"splitting at kF, [110]               {formula_splitting(kappa_hard, k_fermi, np.pi/4)*1e3:.3f} meV")
print(f"kF^2 / <kz^2>                        {k_fermi**2/kappa_hard:.3f}")
print(f"fitted width exponent                {exponent_hard:.4f}")
print(f"ground energy E1                     {E1_hard*1e3:.2f} meV")
print(f"subband spacing E2-E1                {3*E1_hard*1e3:.1f} meV")
print(f"relative subband-mixing change       {mixing:.2e} (diagonalized)")
print(f"relative subband-mixing change       {mixing_formula:.2e} (formula)")
print("FINITE BARRIERS")
print(f"ground energy E1                     {E1_fin*1e3:.2f} meV")
print(f"decay constant in barrier            {decay_fin:.4f} nm^-1")
print(f"<kz^2>, closed form                  {kappa_fin:.5f} nm^-2")
print(f"<kz^2>, finite differences           {kappa_grid:.5f} nm^-2")
print(f"beta                                 {beta_fin*1e3:.3f} meV nm")
print(f"beta, converted                      {beta_fin*10:.4f} eV angstrom")
print(f"beta finite / beta hard              {beta_fin/beta_hard:.3f}")
print(f"barrier share of <kz^2>              {share_fin:.3f}")
print(f"local width exponent                 {exponent_fin:.3f}")
print(f"width of greatest <kz^2>             {width_best:.2f} nm")
print(f"greatest <kz^2>                      {kappa_best:.4f} nm^-2")
print(f"splitting at kF, [100]               {formula_splitting(kappa_fin, k_fermi, 0)*1e3:.3f} meV")
print(f"splitting at kF, [110]               {formula_splitting(kappa_fin, k_fermi, np.pi/4)*1e3:.3f} meV")
print("OTHER NEGLECTED EFFECTS")
print(f"mean field, one-sided doping         {field*1e4:.1f} kV/cm")
print(f"relative change of <kz^2> by tilt    {tilt_change:.4f}")
print(f"Rashba alpha                         {alpha*1e3:.3f} meV nm")
print(f"alpha / beta finite                  {alpha/beta_fin:.3f}")
print(f"linear splitting with alpha, [110]   {with_rashba[0]*1e3:.3f} meV")
print(f"linear splitting with alpha, [1-10]  {with_rashba[1]*1e3:.3f} meV")
print(f"E1 finite / gap                      {E1_fin/gap:.4f}")
print(f"lifetime broadening hbar/tau         {broadening*1e3:.3f} meV")
print(f"Fermi energy                         {E_fermi*1e3:.2f} meV")
print(f"thermal energy at {temp_cold:.0f} K                {kB*temp_cold*1e3:.3f} meV")
print(f"thermal energy at {temp_warm:.0f} K              {kB*temp_warm*1e3:.2f} meV")
print(f"thermal k^2 / finite <kz^2>, {temp_warm:.0f} K   {thermal_k2/kappa_fin:.2f}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough CdTe values)
effective mass / electron mass       0.10
gamma                                0.040 eV nm^3
well width                           10.0 nm
barrier height                       0.35 eV
electron density                     2.0e+11 cm^-2
band gap                             1.6 eV
relative permittivity                10
Rashba coefficient                   0.07 e nm^2
mobility                             1.0e+05 cm^2/(V s)
SYMMETRY
linear, cubic invariants             0, 1
HARD WALLS
<kz^2>                               0.09870 nm^-2
beta                                 3.948 meV nm
beta, converted                      0.0395 eV angstrom
Fermi wave number                    0.1121 nm^-1
splitting at kF, [100]               0.885 meV
splitting at kF, [110]               0.829 meV
kF^2 / <kz^2>                        0.127
fitted width exponent                -2.0000
ground energy E1                     37.60 meV
subband spacing E2-E1                112.8 meV
relative subband-mixing change       -7.25e-06 (diagonalized)
relative subband-mixing change       -7.25e-06 (formula)
FINITE BARRIERS
ground energy E1                     25.63 meV
decay constant in barrier            0.9227 nm^-1
<kz^2>, closed form                  0.05528 nm^-2
<kz^2>, finite differences           0.05528 nm^-2
beta                                 2.211 meV nm
beta, converted                      0.0221 eV angstrom
beta finite / beta hard              0.560
barrier share of <kz^2>              0.201
local width exponent                 -1.454
width of greatest <kz^2>             2.20 nm
greatest <kz^2>                      0.2024 nm^-2
splitting at kF, [100]               0.496 meV
splitting at kF, [110]               0.439 meV
OTHER NEGLECTED EFFECTS
mean field, one-sided doping         18.1 kV/cm
relative change of <kz^2> by tilt    0.0058
Rashba alpha                         0.127 meV nm
alpha / beta finite                  0.057
linear splitting with alpha, [110]   0.467 meV
linear splitting with alpha, [1-10]  0.524 meV
E1 finite / gap                      0.0160
lifetime broadening hbar/tau         0.116 meV
Fermi energy                         4.79 meV
thermal energy at 4 K                0.345 meV
thermal energy at 300 K              25.85 meV
thermal k^2 / finite <kz^2>, 300 K   1.23
all assertions hold
```
